# The Neutral Coated Sphere in a Uniform Temperature Gradient: a numerical check

```python
"""Neutral coated sphere in steady heat conduction.

Result under test: a core (radius a, conductivity k1) with a concentric shell
(outer radius b, conductivity k2), with perfect thermal contact at both
interfaces, leaves a uniform gradient outside unchanged only if the medium has
conductivity
  k* = k2 [k1+2k2+2f(k1-k2)] / [k1+2k2-f(k1-k2)],   f = (a/b)^3.
For an applied harmonic of degree n the matching value depends on n.
'echo' is the outside disturbance at r=b divided by the applied amplitude there.
Numerical solvers use b as unit of length; conductivities are in W/(m K).
"""
import numpy as np
import sympy as sp
from scipy.constants import micro, centi
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import eval_legendre


def neutral_k(core, shell, ratio, n=1):
    beta = n * (shell - core) / (n * core + (n + 1) * shell)
    p = ratio ** (2 * n + 1)
    return shell * (n - (n + 1) * beta * p) / (n * (1 + beta * p))


def echo(medium, body, n=1):
    return n * (medium - body) / (n * body + (n + 1) * medium)


def with_contact(k, resistance, radius):
    return k / (1 + resistance * k / radius)


def solve_field(core, shell, medium, ratio, n=1, contact=(0, 0),
                outer=3.0, m=2):
    """Axisymmetric finite volumes; T = r^n P_n imposed at r = outer."""
    counts = [16 * m, 8 * m, 32 * m]
    edges = np.concatenate([np.linspace(0, ratio, counts[0] + 1),
                            np.linspace(ratio, 1, counts[1] + 1)[1:],
                            np.linspace(1, outer, counts[2] + 1)[1:]])
    r, dr = (edges[1:] + edges[:-1]) / 2, np.diff(edges)
    k = np.repeat([core, shell, medium], counts).astype(float)
    nt = 24 * m
    te = np.linspace(0, np.pi, nt + 1)
    mu = np.cos((te[1:] + te[:-1]) / 2)
    band = -np.diff(np.cos(te))
    half = dr / (2 * k)
    resist = half[:-1] + half[1:]
    resist[counts[0] - 1] += contact[0]
    resist[counts[0] + counts[1] - 1] += contact[1]
    radial = np.outer(edges[1:-1] ** 2 / resist, band)
    polar = np.outer(k * dr, np.sin(te[1:-1]) / (te[1] - te[0]))
    size = len(r) * nt
    index = np.arange(size).reshape(len(r), nt)
    i = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    j = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    g = np.concatenate([radial.ravel(), polar.ravel()])
    links = coo_matrix((g, (i, j)), shape=(size, size)).tocsr()
    links = links + links.T
    wall = outer ** 2 * band / half[-1]
    diagonal = np.asarray(links.sum(axis=1)).ravel()
    diagonal[index[-1]] += wall
    rhs = np.zeros(size)
    rhs[index[-1]] = wall * outer ** n * eval_legendre(n, mu)
    field = spsolve((diags(diagonal) - links).tocsc(), rhs)
    return r, mu, band, field.reshape(len(r), nt)


def measured_echo(core, shell, medium, ratio, n=1, contact=(0, 0)):
    """Outside disturbance from two grids, extrapolated to zero spacing."""
    found = []
    for m in (1, 2):
        r, mu, band, field = solve_field(core, shell, medium, ratio, n,
                                         contact, m=m)
        shape = eval_legendre(n, mu)
        amplitude = field @ (band * shape) / np.sum(band * shape ** 2)
        out = r > 1
        columns = np.column_stack([r[out] ** n, r[out] ** (-n - 1.0)])
        c = np.linalg.lstsq(columns, amplitude[out], rcond=None)[0]
        found.append(c[1] / c[0])
    return (4 * found[1] - found[0]) / 3


def searched_neutral(core, shell, ratio, contact=(0, 0)):
    return brentq(lambda k: measured_echo(core, shell, k, ratio,
                                          contact=contact),
                  0.01, 40.0, xtol=1e-6)


def off_centre_echo(core, shell, medium, ratio, shift, order=12):
    """Collocation solution with the core moved along the gradient."""
    angle = (np.arange(80) + 0.5) * np.pi / 80
    cz, sx = np.cos(angle), np.sin(angle)
    n = np.arange(order + 1)[:, None]

    def modes(z, x, centre, scale, outgoing):
        rho = np.hypot(x, z - centre)
        power = -(n + 1.0) if outgoing else n * 1.0
        return ((rho / scale) ** power
                * eval_legendre(n, (z - centre) / rho)).T

    def on_surface(centre, radius, *kind):
        h = 1e-5
        at = [modes(centre + s * cz, s * sx, *kind)
              for s in (radius, radius + h, radius - h)]
        return at[0], (at[1] - at[2]) / (2 * h)

    inside, regular = (shift, ratio, False), (0.0, 1.0, False)
    source, outside = (shift, ratio, True), (0.0, 1.0, True)
    a_in, da_in = on_surface(shift, ratio, *inside)
    b_in, db_in = on_surface(shift, ratio, *regular)
    c_in, dc_in = on_surface(shift, ratio, *source)
    b_out, db_out = on_surface(0.0, 1.0, *regular)
    c_out, dc_out = on_surface(0.0, 1.0, *source)
    d_out, dd_out = on_surface(0.0, 1.0, *outside)
    zero = np.zeros_like(a_in)
    matrix = np.block([
        [a_in, -b_in, -c_in, zero],
        [core * da_in, -shell * db_in, -shell * dc_in, zero],
        [zero, b_out, c_out, -d_out],
        [zero, shell * db_out, shell * dc_out, -medium * dd_out]])
    rhs = np.concatenate([0 * cz, 0 * cz, cz, medium * cz])
    x = np.linalg.lstsq(matrix, rhs, rcond=None)[0]
    return np.max(np.abs(d_out @ x[3 * (order + 1):]))


# ---- inputs (rough typical values, SI) ----
k_core, k_shell = 30.0, 0.20
a, b = 20 * micro, 25 * micro
flux = 10 / centi ** 2
ratio = a / b
f = ratio ** 3
k_star = neutral_k(k_core, k_shell, ratio)
gradient = flux / k_star
scale_K = gradient * b

# ---- symbolic solution of the interface conditions ----
K1, K2, K0, ra, rb = sp.symbols("K1 K2 K0 ra rb", positive=True)
A, B, C, D = sp.symbols("A B C D")
solution = sp.solve([A * ra - B * ra - C / ra ** 2,
                     K1 * A - K2 * (B - 2 * C / ra ** 3),
                     B * rb + C / rb ** 2 - rb - D / rb ** 2,
                     K2 * (B - 2 * C / rb ** 3) - K0 * (1 - 2 * D / rb ** 3)],
                    [A, B, C, D], dict=True)[0]
k_symbolic = neutral_k(K1, K2, ra / rb)
assert sp.simplify(solution[D] / rb ** 3 - echo(K0, k_symbolic)) == 0
roots = sp.solve(sp.numer(sp.together(solution[D])), K0)
assert len(roots) == 1 and sp.simplify(roots[0] - k_symbolic) == 0
F = (ra / rb) ** 3
compact = K2 * (K1 + 2 * K2 + 2 * F * (K1 - K2)) / (
    K1 + 2 * K2 - F * (K1 - K2))
assert sp.simplify(roots[0] - compact) == 0

# ---- neutral medium found by search, without the formula ----
k_search = searched_neutral(k_core, k_shell, ratio)
assert abs(k_search / k_star - 1) < 3e-3
assert abs(searched_neutral(1.0, 10.0, 0.8)
           / neutral_k(1.0, 10.0, 0.8) - 1) < 3e-3
contact_test = (1.0, 0.3)
body_test = with_contact(
    neutral_k(with_contact(k_core, contact_test[0], ratio), k_shell, ratio),
    contact_test[1], 1.0)
assert abs(searched_neutral(k_core, k_shell, ratio, contact_test)
           / body_test - 1) < 3e-3

# ---- disturbance when detuned, and for a degree-2 applied field ----
for factor in (0.5, 2.0):
    assert abs(measured_echo(k_core, k_shell, factor * k_star, ratio)
               - echo(factor * k_star, k_star)) < 3e-3
k_star2 = neutral_k(k_core, k_shell, ratio, 2)
echo2 = echo(k_star, k_star2, 2)
echo2_grid = measured_echo(k_core, k_shell, k_star, ratio, n=2)
assert abs(echo2_grid - echo2) < 3e-3 and echo2 > 0.1


# ---- whole outside field, also with a wall close to the sphere ----
def largest_deviation(medium, outer):
    r, mu, _, field = solve_field(k_core, k_shell, medium, ratio, outer=outer)
    return np.max(np.abs(field - np.outer(r, mu))[r > 1])


dev_far = largest_deviation(k_star, 3.0)
dev_near = largest_deviation(k_star, 1.2)
dev_detuned = largest_deviation(2 * k_star, 3.0)
assert dev_far < 5e-3 and dev_near < 5e-3 and dev_detuned > 0.1

# ---- inside field and volume means by quadrature ----
values = {K1: k_core, K2: k_shell, K0: k_star, ra: ratio, rb: 1}
cA, cB, cC = [float(solution[s].subs(values)) for s in (A, B, C)]
core_gain = 3 * k_shell / (k_core + 2 * k_shell - f * (k_core - k_shell))
r, mu, band, field = solve_field(k_core, k_shell, k_star, ratio)
core_grid = np.mean((field @ (band * mu) / np.sum(band * mu ** 2) / r)
                    [r < ratio])
assert abs(core_gain - cA) < 1e-9
assert abs(core_grid / core_gain - 1) < 0.02
x, w = np.polynomial.legendre.leggauss(24)
mean_gradient = mean_flux = mean_power = 0.0
for low, high, k, p, q in ((0, ratio, k_core, cA, 0.0),
                           (ratio, 1, k_shell, cB, cC)):
    rr = (low + high + (high - low) * x[:, None]) / 2
    weight = 0.75 * (high - low) * w[:, None] * w[None, :] * rr ** 2
    along = (p - 2 * q / rr ** 3) * x[None, :]
    across = (p + q / rr ** 3) * np.sqrt(1 - x[None, :] ** 2)
    gz = along * x[None, :] + across * np.sqrt(1 - x[None, :] ** 2)
    mean_gradient += np.sum(weight * gz)
    mean_flux += np.sum(weight * k * gz)
    mean_power += np.sum(weight * k * (along ** 2 + across ** 2))
assert abs(mean_gradient - 1) < 1e-8
assert abs(mean_flux / k_star - 1) < 1e-8
assert abs(mean_power / k_star - 1) < 1e-8
rs = np.linspace(ratio, 1, 400)[:, None]
ms = np.linspace(0, 1, 200)[None, :]
shell_peak = np.max(np.hypot((cB - 2 * cC / rs ** 3) * ms,
                             (cB + cC / rs ** 3) * np.sqrt(1 - ms ** 2)))
assert abs(shell_peak / (k_core * core_gain / k_shell) - 1) < 1e-8

# ---- coating designed for a given medium ----
k_target = 1.0
f_design = ((k_target - k_shell) * (k_core + 2 * k_shell)
            / ((k_core - k_shell) * (k_target + 2 * k_shell)))
ratio_design = f_design ** (1 / 3)
thickness_design = a / ratio_design - a
assert abs(measured_echo(k_core, k_shell, k_target, ratio_design)) < 2e-3

# ---- sizes of neglected effects, as kelvin at the sphere surface ----
R_contact = 5e-8
body_contact = with_contact(
    neutral_k(with_contact(k_core, R_contact, a), k_shell, ratio),
    R_contact, b)
contact_K = abs(echo(k_star, body_contact)) * scale_K
T_room, T_use, shell_slope = 300.0, 360.0, 1e-3
body_hot = neutral_k(k_core * T_room / T_use,
                     k_shell * (1 + shell_slope * (T_use - T_room)), ratio)
hot_K = abs(echo(k_star, body_hot)) * scale_K
extra = 0.5 * micro
body_thick = neutral_k(k_core, k_shell, a / (b + extra))
thick_K = abs(echo(k_star, body_thick)) * gradient * (b + extra)
shift = 1.0 * micro
assert off_centre_echo(k_core, k_shell, k_star, ratio, 0.0) < 1e-5
assert abs(off_centre_echo(k_core, k_shell, 2 * k_star, ratio, 0.0)
           - abs(echo(2 * k_star, k_star))) < 1e-3
shift_echo = off_centre_echo(k_core, k_shell, k_star, ratio, shift / b)
assert abs(shift_echo - off_centre_echo(k_core, k_shell, k_star, ratio,
                                        shift / b, order=16)) < 1e-4
shift_K = shift_echo * scale_K
variation = 0.10   # relative change of the axial gradient over a distance b
quadrupole_K = abs(echo2) * variation / 2 * scale_K
c_core, c_shell, c_medium, ramp = 3.0e6, 1.8e6, 1.8e6, 100.0
excess = f * c_core + (1 - f) * c_shell - c_medium
storage_K = excess * ramp * b ** 2 / (3 * k_star)
sink = ramp * 4 * np.pi * b ** 3 * (
    quad(lambda s: (c_core - c_medium) * s * s, 0, ratio)[0]
    + quad(lambda s: (c_shell - c_medium) * s * s, ratio, 1)[0])
storage_check = quad(lambda s: sink / (4 * np.pi * k_star * b * s * s),
                     1, np.inf)[0]
assert abs(storage_check / storage_K - 1) < 1e-6
settling = b ** 2 * c_medium / k_star
grain = 0.5 * micro

# ---- printed numbers ----
print(f"core conductivity k1 = {k_core:.1f} W/(m K)")
print(f"shell conductivity k2 = {k_shell:.2f} W/(m K)")
print(f"core radius a = {a/micro:.1f} um")
print(f"outer radius b = {b/micro:.1f} um")
print(f"core volume fraction f = {f:.4f}")
print(f"heat flux = {flux*centi**2:.1f} W/cm2")
print(f"neutral conductivity k*, formula = {k_star:.4f} W/(m K)")
print(f"neutral conductivity, grid search = {k_search:.4f} W/(m K)")
print(f"applied gradient G = {gradient*micro:.4f} K/um")
print(f"temperature scale G b = {scale_K:.3f} K")
print(f"core gradient / G = {core_gain:.4f}")
print(f"core gradient / G, grid = {core_grid:.4f}")
print(f"largest shell gradient / G = {shell_peak:.3f}")
print(f"mean gradient in sphere / G = {mean_gradient:.6f}")
print(f"mean flux in sphere / G = {mean_flux:.4f} W/(m K)")
print(f"mean k|grad T|^2 / G^2 = {mean_power:.4f} W/(m K)")
print(f"grid deviation / (G b), neutral, wall at 3b = {dev_far:.1e}")
print(f"grid deviation / (G b), neutral, wall at 1.2b = {dev_near:.1e}")
print(f"grid deviation / (G b), medium 2k*, wall at 3b = {dev_detuned:.3f}")
bare = echo(k_star, k_core)
print(f"bare core: disturbance / (G a) at its surface = {bare:.4f}")
print(f"bare core: disturbance at its pole = {abs(bare)*gradient*a:.3f} K")
mismatch = echo(1.1 * k_star, k_star)
mismatch_K = mismatch * flux / (1.1 * k_star) * b
print(f"medium 10% above k*: disturbance / (G b) = {mismatch:.4f}")
print(f"medium 10% above k*, same flux: disturbance = {mismatch_K:.3f} K")
print(f"design medium = {k_target:.2f} W/(m K)")
print(f"design core fraction = {f_design:.4f}")
print(f"design coating thickness = {thickness_design/micro:.3f} um")
print(f"degree-2 matching conductivity = {k_star2:.4f} W/(m K)")
print(f"degree-2 disturbance ratio in medium k* = {echo2:.4f}")
print(f"degree-2 disturbance ratio, grid = {echo2_grid:.4f}")
print(f"contact resistance, each interface = {R_contact:.1e} m2 K/W")
print(f"sphere conductivity with contacts = {body_contact:.4f} W/(m K)")
print(f"contact resistance: disturbance = {contact_K:.4f} K")
print(f"temperatures, room and use = {T_room:.0f}, {T_use:.0f} K")
print(f"shell conductivity slope = {shell_slope*100:.2f} %/K")
print(f"sphere conductivity at use = {body_hot:.4f} W/(m K)")
print(f"use temperature, medium fixed: disturbance = {hot_K:.4f} K")
print(f"shell change over G b = {shell_slope*scale_K*100:.2f} %")
print(f"coating excess = {extra/micro:.2f} um")
print(f"sphere conductivity, thick coating = {body_thick:.4f} W/(m K)")
print(f"coating excess: disturbance = {thick_K:.4f} K")
print(f"core shift along gradient = {shift/micro:.2f} um")
print(f"core shift: largest disturbance = {shift_K:.4f} K")
print(f"gradient variation over b = {variation*100:.0f} %")
print(f"gradient variation: disturbance = {quadrupole_K:.4f} K")
print(f"heat capacity of core = {c_core/1e6:.2f} MJ/(m3 K)")
print(f"heat capacity of shell = {c_shell/1e6:.2f} MJ/(m3 K)")
print(f"heat capacity of medium = {c_medium/1e6:.2f} MJ/(m3 K)")
print(f"excess heat capacity of sphere = {excess/1e6:.3f} MJ/(m3 K)")
print(f"temperature ramp = {ramp:.0f} K/s")
print(f"heat storage: mean surface shift = {storage_K:.4f} K")
print(f"diffusion time over b = {settling*1e3:.2f} ms")
print(f"filler grain size = {grain/micro:.2f} um")
print(f"filler grain size / b = {grain/b:.3f}")
print("tests ok")
```

Running it gives:

```
core conductivity k1 = 30.0 W/(m K)
shell conductivity k2 = 0.20 W/(m K)
core radius a = 20.0 um
outer radius b = 25.0 um
core volume fraction f = 0.5120
heat flux = 10.0 W/cm2
neutral conductivity k*, formula = 0.8046 W/(m K)
neutral conductivity, grid search = 0.8046 W/(m K)
applied gradient G = 0.1243 K/um
temperature scale G b = 3.107 K
core gradient / G = 0.0396
core gradient / G, grid = 0.0397
largest shell gradient / G = 5.944
mean gradient in sphere / G = 1.000000
mean flux in sphere / G = 0.8046 W/(m K)
mean k|grad T|^2 / G^2 = 0.8046 W/(m K)
grid deviation / (G b), neutral, wall at 3b = 4.6e-04
grid deviation / (G b), neutral, wall at 1.2b = 3.9e-05
grid deviation / (G b), medium 2k*, wall at 3b = 0.185
bare core: disturbance / (G a) at its surface = -0.9236
bare core: disturbance at its pole = 2.296 K
medium 10% above k*: disturbance / (G b) = 0.0313
medium 10% above k*, same flux: disturbance = 0.088 K
design medium = 1.00 W/(m K)
design core fraction = 0.5829
design coating thickness = 3.942 um
degree-2 matching conductivity = 0.4378 W/(m K)
degree-2 disturbance ratio in medium k* = 0.2230
degree-2 disturbance ratio, grid = 0.2230
contact resistance, each interface = 5.0e-08 m2 K/W
sphere conductivity with contacts = 0.8015 W/(m K)
contact resistance: disturbance = 0.0040 K
temperatures, room and use = 300, 360 K
shell conductivity slope = 0.10 %/K
sphere conductivity at use = 0.8459 W/(m K)
use temperature, medium fixed: disturbance = 0.0524 K
shell change over G b = 0.31 %
coating excess = 0.50 um
sphere conductivity, thick coating = 0.7384 W/(m K)
coating excess: disturbance = 0.0893 K
core shift along gradient = 1.00 um
core shift: largest disturbance = 0.1278 K
gradient variation over b = 10 %
gradient variation: disturbance = 0.0347 K
heat capacity of core = 3.00 MJ/(m3 K)
heat capacity of shell = 1.80 MJ/(m3 K)
heat capacity of medium = 1.80 MJ/(m3 K)
excess heat capacity of sphere = 0.614 MJ/(m3 K)
temperature ramp = 100 K/s
heat storage: mean surface shift = 0.0159 K
diffusion time over b = 1.40 ms
filler grain size = 0.50 um
filler grain size / b = 0.020
tests ok
```
